# Hot-carrier damage under varying bias from constant-bias data: a program that tests the result

```python
"""Hot-carrier damage under varying bias.
Result under test: if D = (A(V) t)^n at every constant bias V, with common n,
and dD/dt depends only on present D and present V, then
D = (integral of A(V(t)) dt)^n for a bias that varies in time.
D: fractional loss of linear drain current; A: damage rate (1/s);
V: drain voltage (V); tau(V): time to the criterion D_crit at constant V.
All device parameters are round, rough values for a 0.18 um n-channel device.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

n = 0.45
D_crit = 0.10
tau_ref = 1.0e4      # s, at V_ref
V_ref = 2.6          # V
B = 60.0             # V
phases = [(2.4, 20000.0), (2.6, 3000.0), (2.8, 600.0)]   # (V, s)


def A(V):
    return D_crit**(1/n) / tau_ref * np.exp(-B*(1/V - 1/V_ref))


def tau(V):
    return D_crit**(1/n) / A(V)


def power_curve(t, V):
    """Damage of a fresh device after time t at constant bias V."""
    return (A(V)*t)**n


def time_on_curve(curve, damage, V):
    """Time at which the constant-bias curve reaches a given damage."""
    if damage == 0:
        return 0.0
    u = brentq(lambda u: np.log(curve(np.exp(u), V)/damage),
               -40, 60, xtol=1e-12, rtol=1e-13)
    return np.exp(u)


def follow(curve, history, retained=1.0):
    """Hop between constant-bias curves at equal damage; no rate law used.
    retained: fraction of damage that survives each change of phase."""
    damage, record = 0.0, []
    for V, duration in history:
        damage *= retained
        start = time_on_curve(curve, damage, V)
        damage = curve(start + duration, V)
        record.append(damage)
    return np.array(record)


# Rate function, from slopes of the constant-bias curves at given damage
for V in (2.4, 2.6, 2.8):
    for damage in (0.01, 0.05, 0.2):
        t = time_on_curve(power_curve, damage, V)
        h = 1e-4*t
        slope = (power_curve(t+h, V) - power_curve(t-h, V))/(2*h)
        assert abs(slope/(n*A(V)*damage**(1-1/n)) - 1) < 1e-6

# Stepped stress in both orders
exposures = np.array([A(V)*t for V, t in phases])
D_law = exposures.sum()**n
forward = follow(power_curve, phases)
reverse = follow(power_curve, phases[::-1])
assert abs(forward[-1]/D_law - 1) < 1e-9
assert abs(reverse[-1]/D_law - 1) < 1e-9

# Continuous ramp from 2.2 V to 2.8 V, cut into short steps
T_ramp, steps = 5000.0, 2000
mid = (np.arange(steps) + 0.5)/steps
ramp = follow(power_curve, [(2.2 + 0.6*x, T_ramp/steps) for x in mid])[-1]
ramp_law = quad(lambda t: A(2.2 + 0.6*t/T_ramp), 0, T_ramp,
                epsabs=0, epsrel=1e-10)[0]**n
assert abs(ramp/ramp_law - 1) < 1e-5   # midpoint error of finite steps

# Differential equation with prior damage, exponents below and above one
for exponent in (0.45, 1.6):
    def rate(t, D, p=exponent):
        return p*(1 + 0.8*np.sin(3*t))*D**(1 - 1/p)
    D0, t_end = 0.2, 2.5
    solution = solve_ivp(rate, (0, t_end), [D0], rtol=1e-10, atol=1e-12)
    integral = quad(lambda t: 1 + 0.8*np.sin(3*t), 0, t_end)[0]
    expected = (D0**(1/exponent) + integral)**exponent
    assert solution.success
    assert abs(solution.y[0, -1]/expected - 1) < 1e-7

# For exponent above one a delayed start also solves the equation (A = 1)
def delayed(t):
    return max(t - 0.7, 0.0)**1.6


for t in (0.3, 0.9, 2.0):
    slope = (delayed(t+1e-5) - delayed(t-1e-5))/2e-5
    assert abs(slope - 1.6*delayed(t)**(1-1/1.6)) < 1e-7

# Ripple: the number of whole cycles must not matter
V_ripple, f_ripple = 0.2, 1.0e3       # V, Hz
mean_A = quad(lambda x: A(V_ref + V_ripple*np.sin(2*np.pi*x)), 0, 1,
              epsabs=0, epsrel=1e-11)[0]
ratio = mean_A/A(V_ref)
for cycles in (3, 20):
    m = 100*cycles
    x = (np.arange(m) + 0.5)/100
    wave = [(V_ref + V_ripple*np.sin(2*np.pi*s), 4000.0/m) for s in x]
    assert abs(follow(power_curve, wave)[-1]/(mean_A*4000)**n - 1) < 1e-8
V_equiv = 1/(1/V_ref - np.log(ratio)/B)
assert abs(A(V_equiv)/mean_A - 1) < 1e-10

# A rate set by elapsed time: same constant-bias law, order-dependent result
def clock_rule(history):
    elapsed, damage = 0.0, 0.0
    for V, duration in history:
        damage += A(V)**n*((elapsed+duration)**n - elapsed**n)
        elapsed += duration
    return damage


clock_f, clock_r = clock_rule(phases), clock_rule(phases[::-1])
assert abs(clock_rule([(2.6, 900.0), (2.6, 2100.0)])
           / power_curve(3000.0, 2.6) - 1) < 1e-12
assert abs(clock_f - clock_r) > 0.01

# Parallel mechanisms whose shares of damage change with bias
share = {2.4: 0.2, 2.6: 0.5, 2.8: 0.8}
first = follow(lambda t, V: share[V]*power_curve(t, V), phases)[-1]
second = follow(lambda t, V: (1-share[V])*power_curve(t, V), phases)[-1]
D_two = first + second
D_upper = (exposures**n).sum()
assert D_law < D_two < D_upper
rng = np.random.default_rng(1)
for _ in range(500):
    s = rng.dirichlet([0.5, 0.5, 0.5], size=3)     # rows: phases
    total = ((exposures[:, None]*s**(1/n)).sum(axis=0)**n).sum()
    assert D_law*(1-1e-12) <= total <= D_upper*(1+1e-12)

# Saturating common shape: damage still depends on sum of t/tau only
D_max = 0.5
y_crit = -np.log(1 - D_crit/D_max)


def saturating(t, V):
    return -D_max*np.expm1(-y_crit*(t/tau(V))**n)


life_used = sum(t/tau(V) for V, t in phases)
D_sat = follow(saturating, phases)[-1]
assert abs(D_sat/saturating(life_used*tau_ref, V_ref) - 1) < 1e-9
assert abs(D_crit*life_used**n/forward[-1] - 1) < 1e-9
time_left = (1 - life_used)*tau_ref
final = follow(power_curve, phases + [(V_ref, time_left)])[-1]
assert abs(final/D_crit - 1) < 1e-9

# Exponent that varies with bias, with the times to D_crit kept
n_bias = {2.4: 0.42, 2.6: 0.45, 2.8: 0.48}


def varied(t, V):
    return D_crit*(t/tau(V))**n_bias[V]


var_f = follow(varied, phases)[-1]
var_r = follow(varied, phases[::-1])[-1]
assert abs(var_f - var_r) > 1e-3

# Recovery of part of the damage at each change of phase
retained = 0.95
D_recovery = follow(power_curve, phases, retained)[-1]
assert D_recovery < D_law

# Temperature of use: rough activation energy of either sign
E_act, T_test, T_use = 0.1, 300.0, 398.0          # eV, K, K
k_eV = const.k/const.e
heat = np.exp(E_act/k_eV*(1/T_test - 1/T_use))

# Lag under ripple: carrier transit and heat diffusion across the width
L_nm, v_sat = 180.0, 1.0e7                       # nm, cm/s
W_um, heat_diff = 10.0, 0.8                      # um, cm2/s
transit = L_nm*1e-7/v_sat
thermal = (W_um*1e-4)**2/heat_diff
assert max(transit, thermal)*f_ripple < 0.01

# Oxide field and direct tunnelling; gate at half the highest drain voltage
t_ox, phi, m_rel = 4.0, 3.1, 0.4                  # nm, eV, electron masses
V_ox = 0.5*max(V for V, t in phases)
field = V_ox/(t_ox*1e-9)                          # V/m
action = quad(lambda x: np.sqrt(2*m_rel*const.m_e*const.e
                                * (phi - field*x*1e-9))*1e-9/const.hbar,
              0, t_ox)[0]
transmission = np.exp(-2*action)
attempt = 0.1*const.e/const.h                     # 1/s, 0.1 eV scale
sheet = 3.9*const.epsilon_0*field                 # C/m2
dose = sheet*attempt*transmission*sum(t for V, t in phases)*100  # uC/cm2
assert dose < 1e3

print(f"exponent n = {n}")
print(f"damage criterion = {100*D_crit:.1f} %")
print(f"time to criterion at {V_ref} V = {tau_ref:.0f} s")
print(f"acceleration constant B = {B:.0f} V")
for (V, t), x in zip(phases, exposures):
    print(f"{V} V for {t:.0f} s: A = {A(V):.4e} 1/s, A t = {x:.4e}")
    print(f"  tau = {tau(V):.0f} s, t/tau = {t/tau(V):.4f}, "
          f"alone D = {100*x**n:.3f} %")
print(f"sum of A t = {exposures.sum():.4e}")
print(f"sum of t/tau = {life_used:.4f}")
print(f"damage from the integral law = {100*D_law:.3f} %")
print("after each phase, rising bias =",
      ", ".join(f"{100*d:.3f}" for d in forward), "%")
print("after each phase, falling bias =",
      ", ".join(f"{100*d:.3f}" for d in reverse), "%")
print(f"time left to criterion at {V_ref} V = {time_left:.0f} s")
print(f"ramp 2.2 to 2.8 V in {T_ramp:.0f} s: curve hopping "
      f"{100*ramp:.4f} %, law {100*ramp_law:.4f} %")
print(f"ripple amplitude = {V_ripple} V, frequency = {f_ripple:.0f} Hz")
print(f"ripple: mean A / A at mean bias = {ratio:.4f}")
print(f"ripple: time to criterion = {tau_ref/ratio:.0f} s")
print(f"ripple: equivalent steady bias = {V_equiv:.4f} V")
print(f"elapsed-time rule, rising bias = {100*clock_f:.3f} %")
print(f"elapsed-time rule, falling bias = {100*clock_r:.3f} %")
print("first-mechanism shares at 2.4, 2.6, 2.8 V =",
      ", ".join(str(s) for s in share.values()))
print(f"two mechanisms: damage = {100*D_two:.3f} %")
print(f"upper edge for any shares = {100*D_upper:.3f} %")
print("varied exponents at 2.4, 2.6, 2.8 V =",
      ", ".join(str(p) for p in n_bias.values()))
print(f"varied exponents, rising bias = {100*var_f:.3f} %")
print(f"varied exponents, falling bias = {100*var_r:.3f} %")
print(f"recovery of {100*(1-retained):.0f} % at each of two changes, rising bias: "
      f"damage = {100*D_recovery:.3f} %")
print(f"saturation at {100*D_max:.0f} %: damage = {100*D_sat:.3f} %")
print(f"temperature: test {T_test:.0f} K, use {T_use:.0f} K, "
      f"activation energy +/-{E_act} eV")
print(f"temperature: factor on A = {heat:.3f} or {1/heat:.3f}")
print(f"temperature: damage = {100*D_law*heat**n:.2f} % or "
      f"{100*D_law*heat**-n:.2f} %")
print(f"channel length = {L_nm:.0f} nm, carrier speed = {v_sat:.0e} cm/s")
print(f"carrier transit time = {transit*1e12:.2f} ps")
print(f"width = {W_um:.0f} um, heat diffusivity = {heat_diff} cm2/s")
print(f"heat diffusion time = {thermal*1e6:.2f} us")
print(f"heat diffusion time / ripple period = {thermal*f_ripple:.2e}")
print(f"oxide = {t_ox} nm, barrier = {phi} eV, mass = {m_rel} m_e")
print(f"oxide voltage = {V_ox:.2f} V, field = {field*1e-8:.2f} MV/cm")
print(f"tunnelling probability = {transmission:.2e}")
print(f"attempt rate = {attempt:.2e} 1/s")
print(f"tunnelled charge over whole stress = {dose:.2e} uC/cm2")
print("done: every assertion held")
```

Printed output:

```
exponent n = 0.45
damage criterion = 10.0 %
time to criterion at 2.6 V = 10000 s
acceleration constant B = 60 V
2.4 V for 20000 s: A = 8.7619e-08 1/s, A t = 1.7524e-03
  tau = 68420 s, t/tau = 0.2923, alone D = 5.750 %
2.6 V for 3000 s: A = 5.9948e-07 1/s, A t = 1.7985e-03
  tau = 10000 s, t/tau = 0.3000, alone D = 5.817 %
2.8 V for 600 s: A = 3.1164e-06 1/s, A t = 1.8698e-03
  tau = 1924 s, t/tau = 0.3119, alone D = 5.920 %
sum of A t = 5.4206e-03
sum of t/tau = 0.9042
damage from the integral law = 9.557 %
after each phase, rising bias = 5.750, 7.900, 9.557 %
after each phase, falling bias = 5.920, 8.017, 9.557 %
time left to criterion at 2.6 V = 958 s
ramp 2.2 to 2.8 V in 5000 s: curve hopping 7.4414 %, law 7.4414 %
ripple amplitude = 0.2 V, frequency = 1000 Hz
ripple: mean A / A at mean bias = 1.8065
ripple: time to criterion = 5536 s
ripple: equivalent steady bias = 2.6684 V
elapsed-time rule, rising bias = 6.992 %
elapsed-time rule, falling bias = 12.951 %
first-mechanism shares at 2.4, 2.6, 2.8 V = 0.2, 0.5, 0.8
two mechanisms: damage = 10.846 %
upper edge for any shares = 17.486 %
varied exponents at 2.4, 2.6, 2.8 V = 0.42, 0.45, 0.48
varied exponents, rising bias = 9.747 %
varied exponents, falling bias = 9.382 %
recovery of 5 % at each of two changes, rising bias: damage = 9.107 %
saturation at 50 %: damage = 9.603 %
temperature: test 300 K, use 398 K, activation energy +/-0.1 eV
temperature: factor on A = 2.592 or 0.386
temperature: damage = 14.67 % or 6.23 %
channel length = 180 nm, carrier speed = 1e+07 cm/s
carrier transit time = 1.80 ps
width = 10 um, heat diffusivity = 0.8 cm2/s
heat diffusion time = 1.25 us
heat diffusion time / ripple period = 1.25e-03
oxide = 4.0 nm, barrier = 3.1 eV, mass = 0.4 m_e
oxide voltage = 1.40 V, field = 3.50 MV/cm
tunnelling probability = 4.20e-18
attempt rate = 2.42e+13 1/s
tunnelled charge over whole stress = 2.89e+00 uC/cm2
done: every assertion held
```
